\section*{Worked problem: light-driven defect annealing in an InP solar cell}

A defect can migrate without thermal activation over a barrier if each carrier capture puts it on top of the barrier of its new charge state. This is the Bourgoin--Corbett mechanism. The problem below derives the diffusion coefficient and uses it to find an annealing time under illumination.

\subsection*{Problem}

The p-type base of an InP cell is held at $300$~K and open circuit. Monochromatic light enters it. The base contains a model interstitial defect $X$ with two charge states, $X^+$ and $X^0$.

\textbf{Model of the defect.} The interstitial sites are of two kinds, A and B. Each site has four tetrahedrally arranged neighbours of the other kind at distance $l$. $X^+$ is stable on A and $X^0$ on B. The stable site of each charge state is the barrier top of the other. After a capture the defect therefore slides, without a barrier, to one of the four neighbouring sites. All four are equally likely, whatever the earlier path, and the slide ends before the next capture. Carrier emission and thermally activated hops are left out.

\textbf{Given conditions}
\begin{itemize}
\item absorbed light intensity $I = 0.1\ \mathrm{W\,cm^{-2}}$, photon energy $E_\gamma = 1.5$~eV
\item base thickness $w = 2000$~nm, hole density in the dark $p_0 = 10^{17}\ \mathrm{cm^{-3}}$
\end{itemize}

\textbf{Compiled value}
\begin{itemize}
\item band gap of InP at 300~K: $E_g = 1.35$~eV (Wing 2021)
\end{itemize}

\textbf{Assumed model parameters}
\begin{itemize}
\item step length $l = 0.25$~nm
\item electron capture coefficient of $X^+$: $c_n = 10^{-8}\ \mathrm{cm^3\,s^{-1}}$
\item hole capture coefficient of $X^0$: $c_p = 10^{-11}\ \mathrm{cm^3\,s^{-1}}$
\item electron lifetime from all recombination other than that at $X$: $\tau = 10^{-8}$~s
\item initial defect density $N_X = 10^{14}\ \mathrm{cm^{-3}}$
\item neutral, unsaturable spherical sinks of radius $R = 2$~nm and density $N_s = 10^{15}\ \mathrm{cm^{-3}}$
\end{itemize}

Assume uniform generation with one electron--hole pair per photon, uniform carrier densities, no electric field in the base, and no electrons in the dark. Find:
\begin{enumerate}
\item[(a)] the carrier densities and capture rates;
\item[(b)] the diffusion coefficient $D$ of the defect;
\item[(c)] the time in which the defect density falls to one tenth;
\item[(d)] the factor by which $D$ grows when the light is made ten times stronger at fixed $\tau$.
\end{enumerate}

\subsection*{Solution}

\textbf{(a) Carriers and capture rates.} The photon energy exceeds $E_g$, so band-to-band absorption is allowed by energy conservation. The generation rate per volume is
\begin{equation}
G=\frac{I}{E_\gamma w}=2.08 \times 10^{21}\ \mathrm{cm^{-3}\,s^{-1}} .
\end{equation}
Leaving recombination at $X$ aside for the moment, the steady state gives
\begin{equation}
n=G\tau=2.08 \times 10^{13}\ \mathrm{cm^{-3}},\qquad
p=p_0+n=1.0002 \times 10^{17}\ \mathrm{cm^{-3}} .
\end{equation}
The second relation leaves out the charge of the defects, which can change $p$ by at most $N_X$, or $0.10\,\%$ of $p_0$.

An $X^+$ captures an electron at the rate $k_n$, and an $X^0$ captures a hole at the rate $k_p$:
\begin{equation}
k_n=c_n n=2.08 \times 10^{5}\ \mathrm{s^{-1}},\qquad
k_p=c_p p=1.00 \times 10^{6}\ \mathrm{s^{-1}} .
\end{equation}

\textbf{(b) Diffusion coefficient.} Let $f_+$ and $f_0=1-f_+$ be the fractions of time spent in the two charge states. In the steady state the two conversions balance, $f_+k_n=f_0k_p$, so that
\begin{equation}
f_+=\frac{k_p}{k_n+k_p},\qquad f_0=\frac{k_n}{k_n+k_p}.
\end{equation}
Every capture, of either kind, moves the defect by one step. The step rate is therefore
\begin{equation}
\nu=f_+k_n+f_0k_p=\frac{2k_nk_p}{k_n+k_p}.
\label{eq:nu}
\end{equation}
The factor 2 counts the two steps in one cycle of electron and hole capture.

The four step vectors from any site add up to zero. Hence the mean of each step vanishes whatever the earlier path, and the cross terms in the mean square displacement drop out. After a long time $t$ this leaves $\langle r^2\rangle=\nu t\,l^2$. With the three-dimensional definition $\langle r^2\rangle=6Dt$,
\begin{equation}
D=\frac{\nu l^2}{6}=\frac{l^2}{3}\,\frac{c_nn\,c_pp}{c_nn+c_pp}.
\label{eq:D}
\end{equation}
No migration barrier enters. Temperature can still act through $c_n$, $c_p$, $n$ and $p$. Without electrons $D$ is zero, so in this model the defect does not migrate in the dark.

The numbers give
\begin{equation}
D=\frac{(2.50 \times 10^{-8}\ \mathrm{cm})^2}{3}\times 1.72 \times 10^{5}\ \mathrm{s^{-1}}
=3.59 \times 10^{-11}\ \mathrm{cm^2\,s^{-1}} .
\end{equation}

\emph{Check on $n$.} Each cycle consumes one electron--hole pair, so the defects recombine pairs at the rate $N_X\nu/2$ per volume. This is $0.83\,\%$ of $G$. Setting it aside in part (a) thus changed $n$ by no more than this fraction, and $n$ stays nearly constant while the defects disappear.

\textbf{(c) Annealing time.} Treat the motion as continuum diffusion, with sinks far apart and a steady profile around each. A sink absorbs every defect that reaches $r=R$, and far away the density is $N$. The spherically symmetric solution of Laplace's equation is
\begin{equation}
N(r)=N\left(1-\frac{R}{r}\right).
\end{equation}
The inward current is $4\pi r^2D\,\mathrm{d}N(r)/\mathrm{d}r=4\pi RDN$ per sink. With $N_s$ sinks per volume,
\begin{equation}
\frac{\mathrm{d}N}{\mathrm{d}t}=-kN,\qquad
k=4\pi RDN_s=0.0902\ \mathrm{s^{-1}} .
\end{equation}
The density decays as $N=N_X\mathrm{e}^{-kt}$ and reaches one tenth of its initial value after
\begin{equation}
t_{1/10}=\frac{\ln 10}{k}=25.5\ \mathrm{s}.
\end{equation}

\textbf{(d) Ten times more light.} At fixed $\tau$ the electron density rises tenfold, to $2.08 \times 10^{14}\ \mathrm{cm^{-3}}$. The capture rates become $k_n=2.08 \times 10^{6}\ \mathrm{s^{-1}}$ and $k_p=1.00 \times 10^{6}\ \mathrm{s^{-1}}$. Equation~\eqref{eq:D} then gives
\begin{equation}
D'=1.41 \times 10^{-10}\ \mathrm{cm^2\,s^{-1}},\qquad \frac{D'}{D}=3.93.
\end{equation}
The annealing time shrinks by the same factor, to $6.50$~s.

\subsection*{Why the factor is less than ten}

Equation~\eqref{eq:D} has two limits, each set by the slower capture:
\begin{equation}
D\to\frac{l^2}{3}c_nn\quad(c_nn\ll c_pp),\qquad
D\to\frac{l^2}{3}c_pp\quad(c_nn\gg c_pp).
\end{equation}
In the first limit $D$ is linear in the minority density. The two rates are equal at
\begin{equation}
n_\times=\frac{c_p\,p_0}{c_n-c_p}=1.00 \times 10^{14}\ \mathrm{cm^{-3}}\qquad(c_n>c_p).
\end{equation}
The tenfold increase in light carries $n$ across this value, and hole capture becomes the slower step. Yet $n$ is still just $0.21\,\%$ of $p_0$. Low injection, $n\ll p_0$, is thus not enough for the linear law. The condition to check is $c_nn\ll c_pp$. Even at the original intensity, the linear formula would give a $D$ that is $1.21$ times the value from equation~\eqref{eq:D}.